# Thin-Lens Model of a Harmonic Channel and Its Stability Threshold: verification in Python

```python
"""Stability of an ion in a harmonic channel replaced by thin lenses.

Result under test: with transverse potential U = K x^2 / 2 and point lenses
spaced d apart, all trajectories are bounded if and only if E > K d^2 / 8.
E: longitudinal kinetic energy (eV); K: stiffness (eV/nm^2); d: spacing (nm);
x: displacement (nm); theta: angle dx/dz (rad); mu: phase advance per lens.
Example regime: boron along the <110> channel of silicon, rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import k0

K, d, E = 1000.0, 0.19, 10000.0
E_c = K * d**2 / 8
c_nm_fs = const.c * 1e-6
u_eV = const.physical_constants[
    "atomic mass constant energy equivalent in MeV"][0] * 1e6
mass_u = 11.0
mass = mass_u * u_eV / c_nm_fs**2          # eV fs^2 / nm^2


# ---- Newton's equation in time through a narrow Gaussian lens ----
def newton_trace(energy, sigma):
    v = np.sqrt(2 * energy / mass)

    def rhs(t, y):
        g = np.exp(-0.5 * ((v * t - d / 2) / sigma)**2)
        g /= sigma * np.sqrt(2 * np.pi)
        return [y[1], -K * d * g * y[0] / mass]

    ends = []
    for start in ([1.0, 0.0], [0.0, v]):
        sol = solve_ivp(rhs, (0, d / v), start, method="DOP853",
                        rtol=1e-9, atol=1e-11, max_step=sigma / v)
        ends.append(sol.y[:, -1])
    return ends[0][0] + ends[1][1] / v


sigma = 0.001 * d
trace_rows = []
for ratio in (0.7, 1.1, 4.0):
    energy = ratio * E_c
    s = K * d**2 / (2 * energy)
    numeric = newton_trace(energy, sigma)
    # a lens of width sigma shifts the trace by about 0.56 s^2 sigma/d
    assert abs(numeric - (2 - s)) < s**2 * sigma / d + 1e-5
    trace_rows.append((ratio, numeric, 2 - s))


# ---- tracking by explicit kicks, start midway between lenses ----
def track(energy, x, theta, count, limit=np.inf):
    positions = []
    x += theta * d / 2
    for _ in range(count):
        positions.append(x)
        if abs(x) > limit:
            break
        theta -= K * d * x / (2 * energy)
        x += theta * d
    return np.array(positions)


low, high = 0.1, 100.0                     # eV, unstable and stable ends
assert abs(track(low, 1.0, 0.0, 3000, 1e6)[-1]) > 1e6
assert np.max(np.abs(track(high, 1.0, 0.0, 3000, 1e6))) < 1e6
for _ in range(40):
    mid = 0.5 * (low + high)
    if np.max(np.abs(track(mid, 1.0, 0.0, 3000, 1e6))) > 1e6:
        low = mid
    else:
        high = mid
E_tracked = 0.5 * (low + high)
assert abs(E_tracked / E_c - 1) < 1e-4

marginal = np.abs(track(E_c, 1.0, 0.0, 201))
assert np.allclose(marginal, 2 * np.arange(201) + 1, rtol=1e-6)

E_near = 1.5 * E_c
path = track(E_near, 1.0, 0.0, 20000)
peak_tracked = np.max(np.abs(path))
peak_formula = 1 / np.sqrt(1 - E_c / E_near)
assert abs(peak_tracked / peak_formula - 1) < 1e-4
mu_tracked = np.pi * np.sum(path[1:] * path[:-1] < 0) / (len(path) - 1)
mu_near = 2 * np.arcsin(np.sqrt(E_c / E_near))
assert abs(mu_tracked - mu_near) < 5e-4

path = track(0.9 * E_c, 1.0, 0.0, 60)
growth_tracked = abs(path[-1] / path[-2])
growth_formula = np.exp(2 * np.arccosh(np.sqrt(1 / 0.9)))
assert abs(growth_tracked / growth_formula - 1) < 1e-6

mu = 2 * np.arcsin(np.sqrt(E_c / E))
wave_lens = 2 * np.pi * d / mu
wave_cont = 2 * np.pi * np.sqrt(2 * E / K)
assert abs(wave_lens / wave_cont - 1) < 1e-3

# ---- static silicon lattice with universal screened (ZBL) potential ----
Z1, Z2, lattice = 5, 14, 0.543
period = lattice / np.sqrt(2)              # period of one <110> string
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
a0 = const.physical_constants["Bohr radius"][0] * 1e9
screen = 0.8854 * a0 / (Z1**0.23 + Z2**0.23)
weights = np.array([0.18175, 0.50986, 0.28022, 0.02817])
rates = np.array([3.19980, 0.94229, 0.40290, 0.20162]) / screen


def string_list(cut):
    cell = [(0, 0, 0), (period / 2, lattice / 2, period / 2),
            (0, lattice / 4, period / 2), (period / 2, 3 * lattice / 4, 0)]
    found = []
    for i in range(-6, 7):
        for j in range(-6, 7):
            for u, w, z in cell:
                p = (u + i * period, w + (j - 0.625) * lattice, z)
                if np.hypot(p[0], p[1]) < cut:
                    found.append(p)
    return np.array(found)


def make_potential(cut, samples):
    strings = string_list(cut)
    m = int(cut / period) + 2
    shifts = np.arange(-m, m + 1) * period
    au = np.repeat(strings[:, 0], len(shifts))
    aw = np.repeat(strings[:, 1], len(shifts))
    az = (strings[:, 2][:, None] + shifts).ravel()
    z = np.arange(samples) * period / samples

    def potential(u, w):
        r = np.sqrt((u - au)**2 + (w - aw)**2 + (z[:, None] - az)**2)
        phi = sum(c * np.exp(-b * r) for c, b in zip(weights, rates))
        return np.sum(Z1 * Z2 * e2 * phi / r, axis=1)
    return potential, z


def curvatures(potential, h):
    centre = potential(0, 0)
    ku = (potential(h, 0) + potential(-h, 0) - 2 * centre) / h**2
    kw = (potential(0, h) + potential(0, -h) - 2 * centre) / h**2
    return ku, kw


coarse, _ = make_potential(1.0, 64)
fine, z = make_potential(1.5, 128)
ku_coarse, kw_coarse = curvatures(coarse, 0.002)
ku, kw = curvatures(fine, 0.001)
Ku, Kw = ku.mean(), kw.mean()
shift = max(abs(ku_coarse.mean() - Ku), abs(kw_coarse.mean() - Kw))
assert shift < 0.01 * min(Ku, Kw)
# both half-periods focus equally: the lens spacing is half a string period
assert np.allclose(ku[:64], ku[64:], rtol=1e-4)
assert np.allclose(kw[:64], kw[64:], rtol=1e-4)
# independent continuum-string sum for the total mean curvature
total = 0.0
for u, w, _ in string_list(1.5):
    r = np.hypot(u, w)
    total += 2 * Z1 * Z2 * e2 / period * np.sum(
        weights * rates**2 * k0(rates * r))
assert abs(total / (Ku + Kw) - 1) < 2e-3

spacing = period / 2
modulation = 2 * abs(np.mean(ku * np.exp(-4j * np.pi * z / period))) / Ku


def distributed_trace(energy):
    h = period / len(z)
    half = np.array([[1, h / 2], [0, 1]])
    matrix = np.eye(2)
    for stiffness in ku[:64]:
        kick = np.array([[1, 0], [-stiffness * h / (2 * energy), 1]])
        matrix = half @ kick @ half @ matrix
    return np.trace(matrix)


scale = Ku * spacing**2
scan = np.linspace(0.2, 0.04, 401) * scale
first = next(i for i, en in enumerate(scan) if distributed_trace(en) < -2)
E_real = brentq(lambda en: distributed_trace(en) + 2,
                scan[first], scan[first - 1])
assert E_real < scale / 8
resonance = scale / (2 * np.pi**2) * (1 + modulation / 2)
assert abs(E_real / resonance - 1) < 0.02

amp = 0.05
U0 = fine(0, 0).mean()
anh_u = (fine(amp, 0).mean() - U0) / (0.5 * Ku * amp**2)
anh_w = (fine(0, amp).mean() - U0) / (0.5 * Kw * amp**2)

# periodic ripple from the alternating sideways force, by linear solve
h = 0.001
force = -(fine(0, h) - fine(0, -h)) / (2 * h)
assert abs(force.mean()) < 1e-3 * np.max(np.abs(force))
n, step = len(z), period / len(z)
second = (np.roll(np.eye(n), 1, 0) + np.roll(np.eye(n), -1, 0)
          - 2 * np.eye(n)) / step**2
ripple = np.max(np.abs(np.linalg.solve(2 * E * second + np.diag(kw), force)))

# ---- other neglected effects ----
v_ratio = np.sqrt(2 * E / (mass_u * u_eV)) / const.fine_structure
stopping = (8 * np.pi * e2 * a0 * (8 / lattice**3) * Z1**(7 / 6) * Z2
            / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * v_ratio)
loss = stopping * wave_cont

jitter = 0.0075                            # nm, rough, room temperature
kick_var = (K * d * jitter / (2 * E))**2
lenses = round(1000 / d)
heating = lenses * E * kick_var            # eV per micrometre
cell = np.array([[1, 0], [-K * d / (2 * E), 1]]) @ np.array([[1, d], [0, 1]])
cov = np.zeros((2, 2))
for _ in range(lenses):
    cov = cell @ cov @ cell.T
    cov[1, 1] += kick_var
heating_tracked = 0.5 * K * cov[0, 0] + E * cov[1, 1]
assert abs(heating_tracked / heating - 1) < 0.02

hbar_eV_fs = const.hbar / const.e * 1e15
quantum = hbar_eV_fs * np.sqrt(K / mass)

print(f"Model stiffness K = {K:.0f} eV/nm^2")
print(f"Model lens spacing d = {d:.2f} nm")
print(f"Ion energy E = {E / 1000:.0f} keV; ion mass = {mass_u:.0f} u")
print(f"Threshold K d^2/8 = {E_c:.4f} eV")
print(f"Threshold from tracked trajectories = {E_tracked:.4f} eV")
print(f"Gaussian lens width / spacing in trace test = {sigma / d:.3f}")
for ratio, numeric, formula in trace_rows:
    print(f"E/E_c = {ratio:.1f}: trace from Newton {numeric:.4f}, "
          f"thin lens {formula:.4f}")
print(f"At E_c: lens displacement/x0 after 200 cells = {marginal[-1]:.1f}")
print(f"At 0.9 E_c: growth per lens, tracked = {growth_tracked:.4f}")
print(f"At 0.9 E_c: growth per lens, formula = {growth_formula:.4f}")
print(f"At 1.5 E_c: peak/x0, tracked = {peak_tracked:.4f}")
print(f"At 1.5 E_c: peak/x0, formula = {peak_formula:.4f}")
print(f"At 1.5 E_c: phase advance, tracked = {mu_tracked:.4f} rad")
print(f"At 1.5 E_c: phase advance, formula = {mu_near:.4f} rad")
print(f"Example: E/E_c = {E / E_c:.0f}")
print(f"Example: s = K d^2/(2E) = {4 * E_c / E:.6f}")
print(f"Example: trace = {2 - 4 * E_c / E:.6f}")
print(f"Example: focal length = {2 * E / (K * d):.2f} nm")
print(f"Example: phase advance per lens = {mu:.5f} rad")
print(f"Example: wavelength, lenses = {wave_lens:.3f} nm")
print(f"Example: wavelength, continuous = {wave_cont:.3f} nm")
print(f"Kick at E_c for x = 0.01 nm = {4 * 0.01 / d:.3f} rad")
print(f"Silicon lattice parameter, rough input = {lattice:.3f} nm")
print(f"String period = {period:.4f} nm; lens spacing = {spacing:.4f} nm")
print(f"ZBL lattice sum: stiffness along [1-10] = {Ku:.1f} eV/nm^2")
print(f"ZBL lattice sum: stiffness along [001] = {Kw:.1f} eV/nm^2")
print(f"Convergence shift of stiffness = {shift:.3f} eV/nm^2")
print(f"Relative focusing modulation, [1-10] = {modulation:.3f}")
print(f"Thin-lens threshold, ZBL stiffness [1-10] = {scale / 8:.3f} eV")
print(f"Highest unstable energy, on-axis K(z) alone = {E_real:.3f} eV")
print(f"Displacement for anharmonicity = {amp:.2f} nm")
print(f"Potential rise / harmonic rise, [1-10] = {anh_u:.3f}")
print(f"Potential rise / harmonic rise, [001] = {anh_w:.3f}")
print(f"Ripple from alternating side force = {ripple:.2e} nm")
print(f"Lindhard-Scharff electronic stopping = {stopping:.1f} eV/nm")
print(f"Electronic loss per oscillation = {loss:.0f} eV")
print(f"Loss per oscillation / E = {loss / E:.3f}")
print(f"Rough thermal lens jitter, rms = {jitter:.4f} nm")
print(f"Transverse heating by jitter = {heating:.3f} eV/um")
print(f"Same heating from covariance tracking = {heating_tracked:.3f} eV/um")
print(f"Harmonic energy at 0.05 nm = {0.5 * K * amp**2:.3f} eV")
print(f"Transverse energy quantum = {quantum:.4f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Model stiffness K = 1000 eV/nm^2
Model lens spacing d = 0.19 nm
Ion energy E = 10 keV; ion mass = 11 u
Threshold K d^2/8 = 4.5125 eV
Threshold from tracked trajectories = 4.5125 eV
Gaussian lens width / spacing in trace test = 0.001
E/E_c = 0.7: trace from Newton -3.6959, thin lens -3.7143
E/E_c = 1.1: trace from Newton -1.6289, thin lens -1.6364
E/E_c = 4.0: trace from Newton 1.0006, thin lens 1.0000
At E_c: lens displacement/x0 after 200 cells = 401.0
At 0.9 E_c: growth per lens, tracked = 1.9250
At 0.9 E_c: growth per lens, formula = 1.9250
At 1.5 E_c: peak/x0, tracked = 1.7321
At 1.5 E_c: peak/x0, formula = 1.7321
At 1.5 E_c: phase advance, tracked = 1.9107 rad
At 1.5 E_c: phase advance, formula = 1.9106 rad
Example: E/E_c = 2216
Example: s = K d^2/(2E) = 0.001805
Example: trace = 1.998195
Example: focal length = 105.26 nm
Example: phase advance per lens = 0.04249 rad
Example: wavelength, lenses = 28.097 nm
Example: wavelength, continuous = 28.099 nm
Kick at E_c for x = 0.01 nm = 0.211 rad
Silicon lattice parameter, rough input = 0.543 nm
String period = 0.3840 nm; lens spacing = 0.1920 nm
ZBL lattice sum: stiffness along [1-10] = 1205.9 eV/nm^2
ZBL lattice sum: stiffness along [001] = 714.0 eV/nm^2
Convergence shift of stiffness = 0.203 eV/nm^2
Relative focusing modulation, [1-10] = 0.144
Thin-lens threshold, ZBL stiffness [1-10] = 5.556 eV
Highest unstable energy, on-axis K(z) alone = 2.415 eV
Displacement for anharmonicity = 0.05 nm
Potential rise / harmonic rise, [1-10] = 1.146
Potential rise / harmonic rise, [001] = 1.178
Ripple from alternating side force = 7.06e-06 nm
Lindhard-Scharff electronic stopping = 65.0 eV/nm
Electronic loss per oscillation = 1826 eV
Loss per oscillation / E = 0.183
Rough thermal lens jitter, rms = 0.0075 nm
Transverse heating by jitter = 0.267 eV/um
Same heating from covariance tracking = 0.267 eV/um
Harmonic energy at 0.05 nm = 1.250 eV
Transverse energy quantum = 0.0616 eV
ALL CHECKS PASSED
```
